# Choosing wavevector cutoff, mesh and damping for silicon carbide heat exchange: verification in Python

```python
# Radiative heat flux between two SiC half-spaces across a vacuum gap.
# Result under test: flux = integral dE E (n1-n2)/(4 pi^2 hbar) * sum over s,p of
# integral k dk T(E,k,gap), split at the light line k0 = E/(hbar c).
# Below it: kz is the variable; the fringe factor is integrated analytically per cell.
# Above it: x = 2*kappa*gap is the variable, kappa = sqrt(k^2-k0^2).
# At large gap the flux must approach the incoherent far-field exchange.
# E: photon energy (eV); lengths: nm; r: Fresnel amplitude; eps: permittivity.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import spence, zeta

HBAR = const.hbar / const.e
HC = HBAR * const.c * 1e9
KB = const.k / const.e
TO_WATT = const.e * 1e18
T_HOT, T_COLD = 400.0, 300.0
EPS_INF, E_TO, E_LO, DAMPING = 6.7, 0.0983, 0.1201, 0.0006


def sic(E, soft=1.0, broad=1.0, plasma=0.0, scatter=0.03):
    to, lo, g = E_TO * soft, E_LO * soft, DAMPING * broad
    lattice = EPS_INF * (1 + (lo**2 - to**2) / (to**2 - E**2 - 1j * g * E))
    return lattice - plasma**2 / (E * (E + 1j * scatter))


def unit_rule(panels, order=16):
    x, w = np.polynomial.legendre.leggauss(order)
    nodes = (np.arange(panels)[:, None] + (x + 1) / 2) / panels
    return nodes.ravel(), np.tile(w / (2 * panels), panels)


def energy_grid(order=8):
    edges = np.concatenate([[0, 0.0005, 0.0015, 0.004], np.arange(1, 10) * 0.01,
                            np.linspace(0.096, 0.124, 41),
                            np.linspace(0.134, 0.404, 28), [0.5, 0.65, 0.9]])
    x, w = np.polynomial.legendre.leggauss(order)
    width = np.diff(edges)[:, None]
    return ((edges[:-1, None] + width * (x + 1) / 2).ravel(),
            (width * w / 2).ravel())


def thermal_weight(E, w):
    diff = 1 / np.expm1(E / (KB * T_HOT)) - 1 / np.expm1(E / (KB * T_COLD))
    return w * E * diff / (4 * np.pi**2 * HBAR) * TO_WATT


def fresnel(eps, k0, kz, k_squared):
    inner = np.sqrt(eps * k0**2 - k_squared + 0j)
    return ((kz - inner) / (kz + inner),
            (eps * kz - inner) / (eps * kz + inner))


def propagating(E, gap, eps1, eps2, cells):
    k0 = E / HC
    h = k0 / cells
    kz = (np.arange(cells) + 0.5) * h
    first = fresnel(eps1, k0, kz, k0**2 - kz**2)
    second = first if eps1 == eps2 else fresnel(eps2, k0, kz, k0**2 - kz**2)
    total = 0.0
    for r1, r2 in zip(first, second):
        rho = np.abs(r1 * r2)
        phase = np.angle(r1 * r2) + 2 * kz * gap
        incoherent = (1 - abs(r1)**2) * (1 - abs(r2)**2) / (1 - rho**2)
        turn = (np.angle(1 - rho * np.exp(1j * (phase + h * gap)))
                - np.angle(1 - rho * np.exp(1j * (phase - h * gap))))
        total += np.sum(kz * incoherent * (1 - turn / (h * gap))) * h
    return total


def evanescent_terms(E, gap, eps1, eps2, rule):
    s, w = rule
    k0 = E / HC
    split = min(2 * gap * k0 * np.sqrt(abs(eps1 - 1)), 30.0)
    angle = np.pi / 2 * s**2
    x = np.concatenate([split * np.sin(angle), split + 30 * s**3])
    dx = np.concatenate([split * np.cos(angle) * np.pi * s * w, 90 * s**2 * w])
    kappa = x / (2 * gap)
    first = fresnel(eps1, k0, 1j * kappa, k0**2 + kappa**2)
    second = first if eps1 == eps2 else fresnel(eps2, k0, 1j * kappa,
                                                k0**2 + kappa**2)
    decay = np.exp(-x)
    T = sum(4 * r1.imag * r2.imag * decay / abs(1 - r1 * r2 * decay)**2
            for r1, r2 in zip(first, second))
    return x, T * x * dx / (4 * gap**2)


RULE = unit_rule(40)


def flux(gap, order=8, cells=800, rule=RULE, hot=sic, cold=sic, waves=True):
    E, w = energy_grid(order)
    e1, e2 = hot(E), cold(E)
    weight = thermal_weight(E, w)
    near = np.array([evanescent_terms(a, gap, b, c, rule)[1].sum()
                     for a, b, c in zip(E, e1, e2)])
    wave = np.zeros_like(E)
    if waves:
        wave = np.array([propagating(a, gap, b, c, cells)
                         for a, b, c in zip(E, e1, e2)])
    return weight * wave, weight * near


def far_spectrum(material=sic):
    E, w = energy_grid()
    s, ws = unit_rule(8)
    theta = np.pi / 2 * s[None, :]
    k0 = E[:, None] / HC
    pair = fresnel(material(E)[:, None], k0, k0 * np.cos(theta),
                   (k0 * np.sin(theta))**2)
    T = sum((1 - abs(r)**2)**2 / (1 - abs(r)**4) for r in pair)
    area = k0**2 * np.sin(theta) * np.cos(theta) * ws * np.pi / 2
    return thermal_weight(E, w) * np.sum(T * area, axis=1)


def raw_transmission(k, k0, gap, eps):
    kz = np.sqrt(k0**2 - k**2 + 0j)
    loop = np.exp(2j * kz * gap)
    return [np.where(k < k0, (1 - abs(r)**2)**2, 4 * r.imag**2 * abs(loop))
            / abs(1 - r**2 * loop)**2 for r in fresnel(eps, k0, kz, k**2)]


def source_absorber_trace(eps, k, gap, polarization):
    # Lengths in 1/k0. Sum over all sources in body 1 and absorbers in body 2.
    h, wall = 0.02, 200
    middle = int(round(gap / h))
    n = 2 * wall + middle
    cell = np.ones(n, complex)
    left, right = np.zeros(n), np.zeros(n)
    left[:wall], right[-wall:] = 1, 1
    cell[(left + right) > 0] = eps
    D = (np.eye(n, n - 1) - np.eye(n, n - 1, k=-1)) / h
    if polarization == 0:
        a, b = np.ones(n, complex), k**2 - cell
    else:
        a, b = 1 / cell, k**2 / cell - 1

    def operator(stiff, local):
        return D.T @ (stiff[:, None] * D) + np.diag((local[1:] + local[:-1]) / 2)

    G = np.linalg.inv(operator(a, b))
    emit = operator(-2 * a.imag * left, -2 * b.imag * left)
    absorb = operator(-2 * a.imag * right, -2 * b.imag * right)
    return np.sum((emit @ G @ absorb) * G.conj()).real


# Transmission from sources and absorbers against the reflection formula.
eps_test = complex(sic(0.112))
trace_error = 0.0
for k in (0.5, 1.5):
    closed = raw_transmission(k, 1.0, 0.5, eps_test)
    for pol in (0, 1):
        direct = source_absorber_trace(eps_test, k, 0.5, pol)
        trace_error = max(trace_error, abs(direct / closed[pol] - 1))
assert trace_error < 1e-2, trace_error  # second-order spatial grid

# Scaled evanescent mesh against adaptive quadrature in the raw wavevector.
quad_error = 0.0
for E, gap in ((0.1175, 100.0), (0.106, 1000.0), (0.150, 1000.0)):
    k0, eps = E / HC, complex(sic(E))
    edges = np.r_[k0, k0 + np.geomspace(1e-4 * k0, 20 / gap, 40)]
    reference = sum(quad(lambda k: k * float(sum(raw_transmission(k, k0, gap, eps))),
                         a, b, epsabs=0, epsrel=1e-7, limit=100)[0]
                    for a, b in zip(edges[:-1], edges[1:]))
    value = evanescent_terms(E, gap, eps, eps, RULE)[1].sum()
    quad_error = max(quad_error, abs(value / reference - 1))
assert quad_error < 3e-3, quad_error

# Analytic fringe cells against a very dense direct sum inside the phonon band.
E, gap = 0.110, 30000.0
k0, eps = E / HC, complex(sic(E))
kz = (np.arange(400000) + 0.5) * k0 / 400000
dense = np.sum(kz * sum(raw_transmission(np.sqrt(k0**2 - kz**2), k0, gap, eps)))
dense *= k0 / 400000
fringe_error = abs(propagating(E, gap, eps, eps, 800) / dense - 1)
assert fringe_error < 5e-3, fringe_error

# Average over one fringe period against the incoherent transmission.
k = 0.6 * k0
kz_one = np.sqrt(k0**2 - k**2)
gaps_period = 20000 + np.arange(4000) / 4000 * np.pi / kz_one
averages = [np.mean(t) for t in raw_transmission(k, k0, gaps_period, eps)]
for r, average in zip(fresnel(eps, k0, kz_one, k**2), averages):
    incoherent = (1 - abs(r)**2)**2 / (1 - abs(r)**4)
    assert abs(average / incoherent - 1) < 1e-6

# Blackbody limit fixes the prefactor.
E_GRID, W_GRID = energy_grid()
black = np.sum(thermal_weight(E_GRID, W_GRID) * (E_GRID / HC)**2)
stefan = const.sigma * (T_HOT**4 - T_COLD**4)
assert abs(black / stefan - 1) < 1e-5

# Quasistatic limit: full retarded evanescent flux against the dilogarithm.
eps_grid = sic(E_GRID)
r_static = (eps_grid - 1) / (eps_grid + 1)
static_k = r_static.imag * spence(1 - r_static**2).imag / (2 * r_static.real)
static_coefficient = np.sum(thermal_weight(E_GRID, W_GRID) * static_k)
near_2 = flux(2.0, waves=False)[1].sum()
static_error = abs(near_2 * 4 / static_coefficient - 1)
assert static_error < 1e-2, static_error

# Evanescent tail at one photon energy, and after integration over energy.
E, gap = 0.150, 1e6
eps = complex(sic(E))
Z = HC / (E * np.sqrt(eps - 1))
tail = 6 * zeta(3) * (Z.real**2 + (eps * Z).real**2) / gap**4
tail_error = abs(evanescent_terms(E, gap, eps, eps, RULE)[1].sum() / tail - 1)
assert tail_error < 1e-2, tail_error

GAPS = (10.0, 100.0, 1000.0, 3000.0, 10000.0, 30000.0, 100000.0)
spectra = {gap: flux(gap) for gap in GAPS}
parts = {gap: (a.sum(), b.sum()) for gap, (a, b) in spectra.items()}
total = {gap: sum(pair) for gap, pair in parts.items()}
far_energy = far_spectrum()
far = far_energy.sum()
near_300um = flux(300000.0, waves=False)[1].sum()
exponent = np.log(near_300um / parts[100000.0][1]) / np.log(3)
assert abs(exponent + 3) < 0.15, exponent
assert abs(total[100000.0] / far - 1) < 0.01
assert abs(total[100000.0] / far - 1) < 0.1 * abs(total[1000.0] / far - 1)

# Mesh convergence: 1.5 times as many nodes in every variable.
fine_rule = unit_rule(60)
shift = {}
for gap in (10.0, 100000.0):
    fine = sum(p.sum() for p in flux(gap, 12, 1200, fine_rule))
    shift[gap] = fine / total[gap] - 1
    assert abs(shift[gap]) < 2e-3, (gap, shift[gap])

# Surface polariton energy (lossless eps = -1) and use of the scaled variable.
E_SURFACE = np.sqrt((EPS_INF * E_LO**2 + E_TO**2) / (EPS_INF + 1))
window = abs(E_GRID - E_SURFACE) < 0.003
surface_share = spectra[10.0][1][window].sum() / total[10.0]
eps = complex(sic(E_SURFACE))
median = {}
for gap in (10.0, 100.0):
    x, terms = evanescent_terms(E_SURFACE, gap, eps, eps, RULE)
    median[gap] = np.interp(0.5, np.cumsum(terms) / terms.sum(), x)
    if gap == 10.0:
        unscaled_capture = terms[x / (2 * gap) < 30 / (2 * 1000.0)].sum() / terms.sum()
assert abs(median[10.0] / median[100.0] - 1) < 0.1
assert unscaled_capture < 0.05

# Sizes of neglected effects for the example.
base = parts[10.0][1]


def near_change(**options):
    return 100 * (flux(10.0, waves=False, **options)[1].sum() / base - 1)


soft_change = near_change(hot=lambda E: sic(E, soft=0.998))
broad = lambda E: sic(E, broad=1.3)
broad_change = near_change(hot=broad, cold=broad)
broad_far = 100 * (far_spectrum(broad).sum() / far - 1)
carriers, mass = 1e17, 0.4
plasma = HBAR * np.sqrt(carriers * 1e6 * const.e**2
                        / (const.epsilon_0 * mass * const.m_e))
doped = lambda E: sic(E, plasma=plasma)
doped_change = near_change(hot=doped, cold=doped)
uneven = 100 * (sum(flux(g, waves=False)[1].sum() for g in (9.0, 11.0))
                / (2 * base) - 1)
lattice = 0.44
k_lattice = median[10.0] / 20 * lattice
pressure = 1e-5
gas = (6 * np.sqrt(const.R / (8 * np.pi * 0.029 * T_COLD))
       * pressure * const.torr * (T_HOT - T_COLD))
wafer, conductivity = 0.5e6, 300.0
drop = total[10.0] * wafer * 1e-9 / conductivity
absorption_length = HC / (2 * E_GRID * np.sqrt(eps_grid).imag)
clear_share = far_energy[absorption_length > wafer].sum() / far
per_angstrom = 1e-20 / const.e

print(f"Temperatures: {T_HOT:.0f} K and {T_COLD:.0f} K")
print(f"SiC rough inputs: eps_inf {EPS_INF}, TO {E_TO} eV, LO {E_LO} eV, damping {DAMPING} eV")
print(f"Surface polariton energy: {E_SURFACE:.4f} eV")
print(f"Energy nodes: {len(E_GRID)}; kz cells: 800; x nodes: {2*len(RULE[0])}")
print("Gap (nm) | propagating | evanescent | total (W/m2) | total/far")
for gap in GAPS:
    a, b = parts[gap]
    print(f"{gap:8.0f} | {a:.2f} | {b:.5g} | {total[gap]:.6g} | {total[gap]/far:.5f}")
print(f"Far-field exchange: {far:.2f} W/m2 = {far*per_angstrom:.3f} eV/(s A^2)")
print(f"Flux at 10 nm: {total[10.0]:.5g} W/m2 = {total[10.0]*per_angstrom:.5g} eV/(s A^2)")
print(f"Blackbody exchange: {stefan:.2f} W/m2; far/blackbody: {far/stefan:.4f}")
print(f"Deviation from far field at 100000 nm: {100*(total[100000.0]/far-1):.4f} %")
print(f"Quasistatic flux coefficient: {static_coefficient:.5g} W/m2 nm2")
print(f"Quasistatic prediction at 10 nm: {static_coefficient/100:.5g} W/m2")
print(f"Share of 10 nm flux from energy nodes within 0.003 eV of surface polariton: {100*surface_share:.1f} %")
print(f"Median x at surface energy: {median[10.0]:.3f} (10 nm), {median[100.0]:.3f} (100 nm)")
print(f"Captured at 10 nm and surface energy by cutoff meant for 1000 nm: {100*unscaled_capture:.4f} %")
print(f"Evanescent flux exponent, 100000 to 300000 nm: {exponent:.3f}")
print(f"Mesh shift at 10 nm: {100*shift[10.0]:.5f} %")
print(f"Mesh shift at 100000 nm: {100*shift[100000.0]:.5f} %")
print(f"Source-absorber trace, largest error: {100*trace_error:.4f} %")
print(f"Raw-wavevector quadrature, largest error: {100*quad_error:.5f} %")
print(f"Dense fringe sum, error: {100*fringe_error:.4f} %")
print(f"Quasistatic limit at 2 nm, error: {100*static_error:.4f} %")
print(f"Fixed-energy evanescent tail, error: {100*tail_error:.4f} %")
print(f"Hot-body phonons softened 0.2 %, flux change at 10 nm: {soft_change:.2f} %")
print(f"Damping up 30 %, change: {broad_change:.2f} % (10 nm), {broad_far:.2f} % (far)")
print(f"Carriers {carriers:.0e} cm^-3, mass {mass} m_e, scattering 0.03 eV")
print(f"Plasma energy: {plasma:.4f} eV; carrier change at 10 nm: {doped_change:.2f} %")
print(f"Half area at 9 nm and half at 11 nm, flux change: {uneven:.2f} %")
print(f"Median kappa times rough lattice constant {lattice} nm: {k_lattice:.4f}")
print(f"Air at {pressure:.0e} Torr, free-molecular flux: {gas:.4f} W/m2")
print(f"Wafer {wafer:.0f} nm, conductivity {conductivity:.0f} W/(m K): drop {drop:.3f} K")
print(f"Far flux at energies with absorption length above wafer: {100*clear_share:.1f} %")
print("every check passed")
```

It prints:

```
Temperatures: 400 K and 300 K
SiC rough inputs: eps_inf 6.7, TO 0.0983 eV, LO 0.1201 eV, damping 0.0006 eV
Surface polariton energy: 0.1175 eV
Energy nodes: 672; kz cells: 800; x nodes: 1280
Gap (nm) | propagating | evanescent | total (W/m2) | total/far
      10 | 855.16 | 1.3401e+06 | 1.34096e+06 | 2391.99805
     100 | 848.31 | 18840 | 19688.8 | 35.12089
    1000 | 640.98 | 1538.4 | 2179.4 | 3.88762
    3000 | 531.82 | 289.9 | 821.716 | 1.46578
   10000 | 559.17 | 29.419 | 588.584 | 1.04992
   30000 | 560.11 | 2.877 | 562.99 | 1.00426
  100000 | 560.55 | 0.11201 | 560.666 | 1.00012
Far-field exchange: 560.60 W/m2 = 34.990 eV/(s A^2)
Flux at 10 nm: 1.341e+06 W/m2 = 83696 eV/(s A^2)
Blackbody exchange: 992.32 W/m2; far/blackbody: 0.5649
Deviation from far field at 100000 nm: 0.0117 %
Quasistatic flux coefficient: 1.3325e+08 W/m2 nm2
Quasistatic prediction at 10 nm: 1.3325e+06 W/m2
Share of 10 nm flux from energy nodes within 0.003 eV of surface polariton: 94.5 %
Median x at surface energy: 5.915 (10 nm), 5.929 (100 nm)
Captured at 10 nm and surface energy by cutoff meant for 1000 nm: 0.0044 %
Evanescent flux exponent, 100000 to 300000 nm: -2.943
Mesh shift at 10 nm: 0.00001 %
Mesh shift at 100000 nm: 0.00069 %
Source-absorber trace, largest error: 0.1199 %
Raw-wavevector quadrature, largest error: 0.00000 %
Dense fringe sum, error: 0.0292 %
Quasistatic limit at 2 nm, error: 0.0249 %
Fixed-energy evanescent tail, error: 0.0060 %
Hot-body phonons softened 0.2 %, flux change at 10 nm: -4.44 %
Damping up 30 %, change: 8.76 % (10 nm), 0.29 % (far)
Carriers 1e+17 cm^-3, mass 0.4 m_e, scattering 0.03 eV
Plasma energy: 0.0186 eV; carrier change at 10 nm: 3.62 %
Half area at 9 nm and half at 11 nm, flux change: 3.03 %
Median kappa times rough lattice constant 0.44 nm: 0.1301
Air at 1e-05 Torr, free-molecular flux: 0.1560 W/m2
Wafer 500000 nm, conductivity 300 W/(m K): drop 2.235 K
Far flux at energies with absorption length above wafer: 34.0 %
every check passed
```
